# Photon correlations and antibunching in resonant fluorescence from a single atom: test program

```python
"""Photon correlation of resonance fluorescence from one two-level atom.

Result under test, for delay tau >= 0:
  g2 = 1 - exp(-3 G tau/4) [cos(mu tau) + (3 G/(4 mu)) sin(mu tau)],
  mu^2 = W^2 - G^2/16.
G: population decay rate; W: full Rabi angular frequency, H = (W/2) sigma_x.
The program works in units G = 1, so times are in units of 1/G.
Atomic basis: index 0 = ground state, index 1 = excited state.
"""
import numpy as np
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar

lower = np.array([[0, 1], [0, 0]], dtype=complex)
raise_ = lower.conj().T
excited = raise_ @ lower
quadrature = 1j * (lower - raise_)
identity = np.eye(2)
sigma_z = np.diag([-1.0, 1.0])


def g2_formula(rabi, tau):
    """Closed form, continued to imaginary and zero mu."""
    mu_squared = rabi**2 - 1 / 16
    if abs(mu_squared) < 1e-14:
        bracket = 1 + 0.75 * tau
    else:
        mu = np.sqrt(complex(mu_squared))
        bracket = (np.cos(mu * tau) + 0.75 * np.sin(mu * tau) / mu).real
    return 1 - np.exp(-0.75 * tau) * bracket


def liouvillian(rabi, detuning=0.0, dephasing=0.0):
    """Master-equation generator acting on row-major density matrices."""
    ham = 0.5 * rabi * (lower + raise_) - detuning * excited
    gen = -1j * (np.kron(ham, identity) - np.kron(identity, ham.T))
    for jump in (lower, np.sqrt(dephasing / 2) * sigma_z):
        loss = jump.conj().T @ jump
        gen = gen + np.kron(jump, jump.conj())
        gen = gen - 0.5 * (np.kron(loss, identity) + np.kron(identity, loss.T))
    return gen


def steady_state(gen):
    system = np.vstack([gen, identity.ravel()])
    target = np.array([0, 0, 0, 0, 1], dtype=complex)
    return np.linalg.lstsq(system, target, rcond=None)[0].reshape(2, 2)


def g2_master(gen, tau):
    """Two-time correlation from the matrix exponential."""
    rho = steady_state(gen)
    population = np.trace(excited @ rho).real
    after_emission = (lower @ rho @ raise_).ravel()
    later = (expm(gen * tau) @ after_emission).reshape(2, 2)
    return np.trace(excited @ later).real / population**2


def g2_field_bins(rabi, tau, steps):
    """Coincidences read from the joint state of atom and field time bins.

    Each bin starts empty, meets the atom once, and is kept in the state.
    A bin holds at most one photon; the error vanishes with its width.
    """
    width = tau / steps
    action = np.kron(0.5 * rabi * width * (lower + raise_), identity)
    action = action + 1j * np.sqrt(width) * (
        np.kron(lower, raise_) - np.kron(raise_, lower))
    step = expm(-1j * action).reshape(2, 2, 2, 2)[:, :, :, 0]
    channel = sum(np.kron(step[:, k, :], step[:, k, :].conj())
                  for k in range(2))
    start = np.array([1, 0, 0, 0], dtype=complex)
    rho = (np.linalg.matrix_power(channel, 10000) @ start).reshape(2, 2)
    rho = (rho + rho.conj().T) / (2 * np.trace(rho).real)
    weights, vectors = np.linalg.eigh(rho)
    state = (vectors * np.sqrt(np.clip(weights, 0, None))).T
    for _ in range(steps + 1):
        state = np.einsum('ma,bka->mkb', state, step).reshape(-1, 2)
    prob = (np.abs(state)**2).sum(axis=1).reshape(2, 2, -1, 2)
    first = prob[:, 1].sum()
    last = prob[..., 1].sum()
    return prob[:, 1, :, 1].sum() / (first * last)


# Equations of motion of the excitation and of the quadrature operator.
rabi = 2.0
gen = liouvillian(rabi)
adjoint_n = (excited.T.ravel() @ gen).reshape(2, 2).T
adjoint_v = (quadrature.T.ravel() @ gen).reshape(2, 2).T
assert np.allclose(adjoint_n, -excited + 0.5 * rabi * quadrature)
assert np.allclose(adjoint_v,
                   -0.5 * quadrature + rabi * (identity - 2 * excited))

# Closed form, positivity and steady population in all three regimes.
delays = np.linspace(0, 12, 121)
largest_error = 0.0
for drive in (0.1, 0.25, 2.0):
    generator = liouvillian(drive)
    numeric = np.array([g2_master(generator, t) for t in delays])
    error = np.max(np.abs(numeric - g2_formula(drive, delays)))
    largest_error = max(largest_error, error)
    assert error < 1e-9
    assert abs(numeric[0]) < 1e-10 and np.all(numeric[1:] > 0)
    if drive <= 0.25:
        assert np.all(np.diff(numeric) > 0) and numeric[-1] < 1
    pop = steady_state(generator)[1, 1].real
    assert abs(pop - drive**2 / (1 + 2 * drive**2)) < 1e-10

# Direct photon counting; the leading bin-width error is extrapolated away.
tau_count = 0.6
coarse = g2_field_bins(rabi, tau_count, 8)
fine = g2_field_bins(rabi, tau_count, 16)
counted = 2 * fine - coarse
assert abs(counted - g2_formula(rabi, tau_count)) < 0.01

# First maximum, located on the numerical correlation.
mu = np.sqrt(rabi**2 - 1 / 16)
peak = minimize_scalar(lambda t: -g2_master(gen, t), bounds=(0.5, 2.5),
                       method='bounded', options={'xatol': 1e-8})
assert abs(peak.x - np.pi / mu) < 1e-4
assert abs(-peak.fun - 1 - np.exp(-0.75 * np.pi / mu)) < 1e-8

# Short-time law; the relative correction is of order tau/2.
tau_short = 1e-3
curvature = 2 * g2_master(gen, tau_short) / tau_short**2
assert abs(curvature / (rabi**2 + 0.5) - 1) < 1e-3

# Weak-drive limit; corrections are of order rabi squared.
weak = liouvillian(0.01)
for t in (0.5, 2.0, 6.0):
    assert abs(g2_master(weak, t) - (1 - np.exp(-t / 2))**2) < 1e-3

# Detuning or dephasing changes the curve but not its zero.
changes = []
for options in ({'detuning': 1.0}, {'dephasing': 0.5}):
    altered = liouvillian(rabi, **options)
    assert abs(g2_master(altered, 0.0)) < 1e-10
    change = max(abs(g2_master(altered, t) - g2_formula(rabi, t))
                 for t in delays)
    assert change > 0.02
    changes.append(change)

# Worked example with a chosen round lifetime.
lifetime_ns = 20.0
decay_rate = 1e9 / lifetime_ns
population = steady_state(gen)[1, 1].real
half = brentq(lambda t: g2_master(gen, t) - 0.5, 0.01, peak.x)
print(f"lifetime 1/Gamma = {lifetime_ns:.1f} ns")
print(f"decay rate Gamma = {decay_rate:.3e} s^-1")
print(f"Rabi frequency Omega = {rabi:.2f} Gamma")
print(f"mu = {mu:.5f} Gamma")
print(f"steady excited population = {population:.5f}")
print(f"photon emission rate = {population * decay_rate:.4e} s^-1")
print(f"Omega^2 + Gamma^2/2 = {rabi**2 + 0.5:.4f} Gamma^2")
print(f"short-time curvature, numerical = {curvature:.4f} Gamma^2")
print(f"g2 = 1/2 first at tau = {half:.5f} /Gamma"
      f" = {half * lifetime_ns:.3f} ns")
print(f"first maximum at tau = {peak.x:.5f} /Gamma"
      f" = {peak.x * lifetime_ns:.3f} ns")
print(f"g2 at first maximum = {-peak.fun:.5f}")
print("tau*Gamma | g2 master eq. | g2 formula (Omega = 2 Gamma)")
for t in (0.0, 0.1, 0.2, 0.5, 1.0, 1.5, 2.0, 3.0, 5.0):
    print(f"{t:5.2f} | {abs(g2_master(gen, t)):.5f}"
          f" | {g2_formula(rabi, t):.5f}")
print("tau*Gamma | g2 Omega=0.1 Gamma | g2 Omega=0.25 Gamma")
for t in (1.0, 2.0, 5.0, 10.0):
    print(f"{t:5.2f} | {g2_master(liouvillian(0.1), t):.5f}"
          f" | {g2_master(liouvillian(0.25), t):.5f}")
print(f"largest |master eq. - formula|, 3 drives = {largest_error:.1e}")
print(f"photon counting at tau = {tau_count:.2f} /Gamma:")
print(f"  8 bin widths: g2 = {coarse:.5f}")
print(f"  16 bin widths: g2 = {fine:.5f}")
print(f"  extrapolated: g2 = {counted:.5f}")
print(f"  formula: g2 = {g2_formula(rabi, tau_count):.5f}")
print(f"largest g2 change on delay grid, detuning 1 Gamma = {changes[0]:.4f}")
print(f"largest change of g2, extra coherence decay 0.5 Gamma"
      f" = {changes[1]:.4f}")
print("OK")
```

Printed output:

```
lifetime 1/Gamma = 20.0 ns
decay rate Gamma = 5.000e+07 s^-1
Rabi frequency Omega = 2.00 Gamma
mu = 1.98431 Gamma
steady excited population = 0.44444
photon emission rate = 2.2222e+07 s^-1
Omega^2 + Gamma^2/2 = 4.5000 Gamma^2
short-time curvature, numerical = 4.4977 Gamma^2
g2 = 1/2 first at tau = 0.57049 /Gamma = 11.410 ns
first maximum at tau = 1.58321 /Gamma = 31.664 ns
g2 at first maximum = 1.30501
tau*Gamma | g2 master eq. | g2 formula (Omega = 2 Gamma)
 0.00 | 0.00000 | 0.00000
 0.10 | 0.02134 | 0.02134
 0.20 | 0.08044 | 0.08044
 0.50 | 0.40665 | 0.40665
 1.00 | 1.02632 | 1.02632
 1.50 | 1.30007 | 1.30007
 2.00 | 1.21314 | 1.21314
 3.00 | 0.91321 | 0.91321
 5.00 | 1.02491 | 1.02491
tau*Gamma | g2 Omega=0.1 Gamma | g2 Omega=0.25 Gamma
 1.00 | 0.15780 | 0.17336
 2.00 | 0.40650 | 0.44217
 5.00 | 0.85050 | 0.88829
10.00 | 0.98838 | 0.99530
largest |master eq. - formula|, 3 drives = 1.6e-14
photon counting at tau = 0.60 /Gamma:
  8 bin widths: g2 = 0.54421
  16 bin widths: g2 = 0.54195
  extrapolated: g2 = 0.53969
  formula: g2 = 0.53958
largest g2 change on delay grid, detuning 1 Gamma = 0.3329
largest change of g2, extra coherence decay 0.5 Gamma = 0.0974
OK
```
